\section*{Metallurgical Junctions of a Gaussian Implant in an Oppositely Doped Wafer}

\section{Problem}

A wafer fills the region $x\ge 0$, where $x$ is the depth below its surface. It is uniformly doped with a concentration $N_B>0$ of one type, donors or acceptors. Dopants of the opposite type are then implanted, with the Gaussian depth profile
\begin{equation}
C(x)=N_p\exp\left[-\frac{(x-R_p)^2}{2\sigma^2}\right],
\label{eq:profile}
\end{equation}
where $R_p>0$ is the projected range, $\sigma>0$ the straggle and $N_p$ the peak concentration. The dose $Q$ is the area under the whole Gaussian, from $x=-\infty$ to $x=\infty$.

A metallurgical junction is a depth inside the wafer, $x>0$, at which the net doping $C(x)-N_B$ changes sign. Assume that every dopant atom counts fully as a donor or an acceptor, that the wafer is thicker than any junction depth found, and that no later heat treatment has altered the profile.

\begin{enumerate}
\item[(a)] Express $N_p$ through $Q$ and $\sigma$.
\item[(b)] Find the depths at which $C(x)=N_B$, and decide when the net doping changes sign there.
\item[(c)] Determine when the shallower of these depths lies outside the wafer, and express the condition through the surface concentration $C(0)$.
\item[(d)] For fixed $R_p$, $\sigma$ and $N_B$, find the dose ranges that give no junction, one junction and two junctions. Describe the layers in each case.
\item[(e)] Take $R_p=1000$ \AA, $\sigma=300$ \AA\ and $N_B=1.0\times10^{-8}$ \AA$^{-3}$. Locate the junctions for $Q=1.0\times10^{-3}$ \AA$^{-2}$ and for $Q=1.0\times10^{-2}$ \AA$^{-2}$.
\item[(f)] Part of the Gaussian lies at $x<0$, where there is no wafer. How far would the deeper junction move if $Q$ were instead the dose retained in the wafer?
\end{enumerate}

In the algebra, lengths are in bohr, concentrations in bohr$^{-3}$ and doses in bohr$^{-2}$. The numbers use the angstrom. The formulas keep their form under this change, because each side of every equation scales in the same way. No energy enters the problem once $R_p$ and $\sigma$ are given. The values in (e) are round model parameters and describe no particular material. In a real wafer most implanted atoms act as donors or acceptors only after an anneal, so full activation with an unaltered profile is an idealization. It is approached only when the anneal moves the dopants by much less than $\sigma$. Depths are given to 0.1 \AA\ only so that the arithmetic can be checked. A smooth doping profile does not locate a real junction that finely.

\section{Solution}

\subsection*{(a) Peak concentration}

The dose is the integral of equation~\eqref{eq:profile} over all $x$. With $u=(x-R_p)/(\sqrt2\,\sigma)$ we have $dx=\sqrt2\,\sigma\,du$, so
\begin{equation}
Q=N_p\sqrt2\,\sigma\int_{-\infty}^{\infty}e^{-u^2}\,du
=N_p\sqrt2\,\sigma\sqrt\pi
=\sqrt{2\pi}\,\sigma N_p .
\end{equation}
Therefore
\begin{equation}
N_p=\frac{Q}{\sqrt{2\pi}\,\sigma}.
\label{eq:peak}
\end{equation}

\subsection*{(b) The two candidate depths}

It is best to start from an inequality, because it shows which dopant wins on each side of a crossing. The implanted type dominates where
\begin{equation}
N_p\exp\left[-\frac{(x-R_p)^2}{2\sigma^2}\right]>N_B .
\end{equation}
Both sides are positive and the logarithm is an increasing function, so taking logarithms preserves the inequality:
\begin{equation}
\ln N_p-\frac{(x-R_p)^2}{2\sigma^2}>\ln N_B .
\end{equation}
Moving the quadratic term to the right and $\ln N_B$ to the left, then multiplying by the positive number $2\sigma^2$, gives
\begin{equation}
(x-R_p)^2<2\sigma^2\ln\frac{N_p}{N_B}.
\label{eq:inequality}
\end{equation}

There are three cases.

If $N_p>N_B$, the right-hand side is positive. Define
\begin{equation}
h=\sigma\sqrt{2\ln\frac{N_p}{N_B}}>0 .
\label{eq:h}
\end{equation}
Then equation~\eqref{eq:inequality} reads $|x-R_p|<h$. The implanted type dominates between
\begin{equation}
x_-=R_p-h
\qquad\text{and}\qquad
x_+=R_p+h ,
\label{eq:roots}
\end{equation}
and the background type dominates beyond them. The net doping therefore changes sign at both depths. They lie symmetrically about $R_p$ because the Gaussian is symmetric and the background is uniform.

If $N_p=N_B$, the right-hand side of \eqref{eq:inequality} is zero and no $x$ satisfies the strict inequality. The two concentrations are equal at $x=R_p$, but the net doping has the background sign on both sides of that point. The curves touch without crossing, so there is no junction.

If $N_p<N_B$, the right-hand side is negative. The implanted concentration is below the background everywhere, and again there is no junction.

\subsection*{(c) When the shallower candidate is outside the wafer}

Let $N_p>N_B$. Since $R_p$ and $h$ are both positive, $x_+=R_p+h>0$. The deeper candidate is a junction, given the assumed wafer thickness.

The shallower candidate is inside the wafer if $R_p-h>0$, that is, if $h<R_p$. Both sides are positive, so squaring preserves the inequality:
\begin{equation}
2\sigma^2\ln\frac{N_p}{N_B}<R_p^2
\quad\Longleftrightarrow\quad
\ln\frac{N_p}{N_B}<\frac{R_p^2}{2\sigma^2}.
\end{equation}
Exponentiating and multiplying by $N_B\exp[-R_p^2/(2\sigma^2)]$ gives
\begin{equation}
N_p\exp\left[-\frac{R_p^2}{2\sigma^2}\right]<N_B .
\end{equation}
The left-hand side is equation~\eqref{eq:profile} at $x=0$. Hence, for $N_p>N_B$,
\begin{equation}
x_->0\quad\Longleftrightarrow\quad C(0)<N_B .
\label{eq:surface}
\end{equation}
The same steps with the inequality reversed show that $x_-<0$ when $C(0)>N_B$. The shallower candidate is then outside the wafer and must be discarded. It is a crossing of the Gaussian continued above the surface with a background continued there too, and neither exists in that region.

If $C(0)=N_B$, then $x_-=0$. The net doping vanishes at the surface and has the implanted sign just below it. There is no material on the other side, so this point is not a junction in the sense defined above.

The physical reading is direct. From the surface to $R_p$ the implanted concentration rises steadily. If it starts below the background and ends above it, it must cross once on the way. If it already starts above the background, there is nothing left to cross before the peak. Two junctions thus require
\begin{equation}
C(0)<N_B<N_p .
\label{eq:window}
\end{equation}
For a given implant, this is a window of background concentrations. A background at or below its lower end loses the shallower junction, and a background at or above its upper end loses both.

\subsection*{(d) Dose ranges}

By equation~\eqref{eq:peak}, the condition $N_p>N_B$ becomes $Q>Q_{\min}$ with
\begin{equation}
Q_{\min}=\sqrt{2\pi}\,\sigma N_B .
\label{eq:qmin}
\end{equation}
The surface concentration equals $N_B$ when $N_p=N_B\exp[R_p^2/(2\sigma^2)]$. Multiplying by $\sqrt{2\pi}\,\sigma$ gives the corresponding dose,
\begin{equation}
Q_{\rm surf}=Q_{\min}\exp\left[\frac{R_p^2}{2\sigma^2}\right].
\label{eq:qsurf}
\end{equation}
Since $R_p>0$, $Q_{\rm surf}>Q_{\min}$, and the three ranges are as follows.

\begin{itemize}
\item For $Q\le Q_{\min}$ there is no junction. No depth has net doping of the implanted type.
\item For $Q_{\min}<Q<Q_{\rm surf}$ there are two junctions. A skin of background type, of thickness $x_-$, covers a buried layer of implanted type, of thickness $x_+-x_-=2h$. Below $x_+$ the background type returns.
\item For $Q\ge Q_{\rm surf}$ there is one junction, at $x_+$. The implanted type occupies the region from the surface down to $x_+$, so its thickness is $x_+=R_p+h$. This is less than $2h$ when $Q>Q_{\rm surf}$, and equals $2h$ at $Q=Q_{\rm surf}$, where $h=R_p$.
\end{itemize}

The motion of the junctions with dose follows from $N_p/N_B=Q/Q_{\min}$, which turns equation~\eqref{eq:h} into
\begin{equation}
h^2=2\sigma^2\ln\frac{Q}{Q_{\min}} .
\end{equation}
Differentiating with respect to $\ln Q$ gives $2h\,dh/d\ln Q=2\sigma^2$, so
\begin{equation}
\frac{dx_\pm}{d\ln Q}=\pm\frac{dh}{d\ln Q}=\pm\frac{\sigma^2}{h}.
\label{eq:sensitivity}
\end{equation}
More dose moves the deeper junction down and the shallower candidate up, towards the surface and then out of the wafer. The response weakens as $h$ grows, because the Gaussian is steeper on a logarithmic scale farther from its peak.

Near the lower threshold the response is strong. Put $Q=Q_{\min}(1+\epsilon)$ with $0<\epsilon\ll1$. Then $\ln(1+\epsilon)\approx\epsilon$, and to leading order $h\approx\sigma\sqrt{2\epsilon}$. The buried layer opens at $R_p$ with a thickness that grows as the square root of the excess dose.

\subsection*{(e) Numerical example}

First find the thresholds. Equation~\eqref{eq:qmin} gives
\begin{equation}
Q_{\min}=\sqrt{2\pi}\,(300)(1.0\times10^{-8})
=7.52\times10^{-6}\ \text{\AA}^{-2}.
\end{equation}
The exponent in equation~\eqref{eq:qsurf} is
\begin{equation}
\frac{R_p^2}{2\sigma^2}=\frac{1000^2}{2(300)^2}=5.5556,
\end{equation}
so
\begin{equation}
Q_{\rm surf}=(7.52\times10^{-6})\,e^{5.5556}
=1.945\times10^{-3}\ \text{\AA}^{-2}.
\end{equation}
The first dose lies between the thresholds and must give two junctions. The second lies above both and must give one.

\paragraph{Lower dose, $Q=1.0\times10^{-3}$ \AA$^{-2}$.}
The peak concentration is
\begin{equation}
N_p=\frac{1.0\times10^{-3}}{\sqrt{2\pi}\,(300)}
=1.330\times10^{-6}\ \text{\AA}^{-3}.
\end{equation}
Thus $N_p/N_B=133.0$ and $\ln(N_p/N_B)=4.890$. The half-width is
\begin{equation}
h=300\sqrt{2(4.890)}=938.2\ \text{\AA},
\end{equation}
and the candidates are
\begin{align}
x_-&=1000-938.2=61.8\ \text{\AA}\quad(116.8\ \text{bohr}),\\
x_+&=1000+938.2=1938.2\ \text{\AA}\quad(3662.7\ \text{bohr}).
\end{align}
Both are inside the wafer. The surface concentration, $C(0)=5.14\times10^{-9}$ \AA$^{-3}$, is indeed below $N_B$. The buried layer is $2h=1876.4$ \AA\ thick.

\paragraph{Higher dose, $Q=1.0\times10^{-2}$ \AA$^{-2}$.}
The peak is ten times higher, $N_p=1.330\times10^{-5}$ \AA$^{-3}$, and $\ln(N_p/N_B)=7.19279$. The extra digits are needed to fix the depth to 0.1 \AA. Hence
\begin{equation}
h=300\sqrt{2(7.19279)}=1137.8\ \text{\AA},
\end{equation}
\begin{align}
x_-&=1000-1137.8=-137.8\ \text{\AA}\quad(-260.5\ \text{bohr}),\\
x_+&=1000+1137.8=2137.8\ \text{\AA}\quad(4040.0\ \text{bohr}).
\end{align}
The values in bohr are converted from the unrounded depths. The shallower candidate is above the surface and is discarded. In agreement with equation~\eqref{eq:surface}, $C(0)=5.14\times10^{-8}$ \AA$^{-3}$ now exceeds $N_B$. The implanted-type layer reaches from the surface to 2137.8 \AA.

A tenfold increase in dose has moved the deeper junction by only about 200 \AA, yet it has changed the layer structure. The numerical output also lists the junctions found by scanning the sign of the net doping through the wafer. They agree with these depths and counts.

\paragraph{How firm is the thin skin?}
At the lower dose, the skin of background type exists because $C(0)$ is smaller than $N_B$ by a factor
\begin{equation}
\frac{N_B}{C(0)}=\frac{Q_{\rm surf}}{Q}=1.945 .
\end{equation}
The surface lies $R_p/\sigma=3.33$ straggles from the peak, in the far tail of the Gaussian. If the true surface concentration were more than about twice the model value, the implanted type would dominate at the surface and the skin would not begin there. The prediction that the skin begins at the surface therefore fails if the model underestimates the surface concentration by more than the factor 1.945. A Gaussian that fits well near its peak does not by itself rule this out. The deeper junction lies $h/\sigma=3.13$ straggles beyond the peak, also in the far tail. If that whole tail kept its Gaussian shape but were 1.945 times the model value, $h$ would be replaced by $R_p$ in the formula for $x_+$. The junction would then move down by $R_p-h=61.8$ \AA. This is the same distance that removes the skin, in line with the equal magnitudes in equation~\eqref{eq:sensitivity}, but it is only about 3\% of the depth of the deeper junction. The estimate depends on the shape of the tail. A tail that falls more slowly, as channeling in a crystal can produce, moves the junction farther. For example, if 3\% of the dose is taken from the Gaussian and placed in an exponential tail that starts at $R_p$ with a decay length of 600 \AA, the concentration at $x_+$ roughly doubles and the junction moves down by about 150 \AA, or 8\% of its depth.

The skin also contains little net doping. Within it, $C$ rises from $C(0)$ to $N_B$, so $N_B-C(x)\le N_B-C(0)$. Its net number of dopants per unit area is therefore less than
\begin{equation}
[N_B-C(0)]\,x_-=(4.86\times10^{-9})(61.8)
\approx3.0\times10^{-7}\ \text{\AA}^{-2}.
\end{equation}
This upper bound is about $3\times10^{-4}$ of the implanted dose. A metallurgical junction compares dopant concentrations and does not show that the skin holds mobile carriers of the background type. That question requires the electrostatic potential, and two lengths already warn against reading the skin as a real layer. The mean spacing of the background dopants, $N_B^{-1/3}=464$ \AA, is more than seven times the skin thickness. For a silicon-like dielectric constant of 11.7 at 300 K, the Debye length at concentration $N_B$ is about 410 \AA. With these parameters and no surface charge, the Poisson equation with Boltzmann carriers gives carriers of the implanted type at about $3.6N_B$ at the surface. They spill over from the buried layer, so the carrier type does not change near $x_-$.

\subsection*{(f) Whole-Gaussian dose or retained dose}

The fraction of the Gaussian inside the wafer follows from the substitution used in (a). The lower limit $x=0$ becomes $u=-R_p/(\sqrt2\,\sigma)$, so
\begin{align}
f&=\frac{1}{\sqrt\pi}\int_{-R_p/(\sqrt2\sigma)}^{\infty}e^{-u^2}\,du
\nonumber\\
&=\frac12\left[1+\operatorname{erf}\left(\frac{R_p}{\sqrt2\,\sigma}\right)\right]
=0.999571 .
\end{align}
The second line splits the integral at $u=0$. The positive half-line contributes $1/2$, and the remaining part contributes half an error function.

If $Q$ is the retained dose, then $Q=f\sqrt{2\pi}\,\sigma N_p'$, where $N_p'$ is the new peak. Hence $N_p'=N_p/f$, which is slightly larger than $N_p$. The new half-width $h'$ satisfies
\begin{equation}
h'^2=2\sigma^2\ln\frac{N_p}{fN_B}=h^2-2\sigma^2\ln f .
\end{equation}
Writing $h'^2-h^2=(h'-h)(h'+h)$ and setting $h'+h\approx2h$ for a small shift gives
\begin{equation}
h'-h\approx-\frac{\sigma^2\ln f}{h}>0 ,
\end{equation}
where the sign follows from $f<1$. For the lower dose, $-\ln f\approx1-f=4.29\times10^{-4}$, and
\begin{equation}
h'-h\approx\frac{300^2}{938.2}\,(4.29\times10^{-4})
=0.041\ \text{\AA}.
\end{equation}
For the higher dose the shift is 0.034 \AA. It is smaller because $h$ is larger, as equation~\eqref{eq:sensitivity} requires. Both shifts are downward and far below an atomic spacing, so the choice of convention does not matter for the depth of the deeper junction here.

For given $\sigma$ and $h$, it matters more for a shallow implant with $R_p$ comparable to $\sigma$, where an appreciable part of the Gaussian lies above the surface. In that case the symmetric Gaussian is itself doubtful as a description of the implant near the surface, and correcting its normalization does not correct its shape. Likewise, if an anneal moves the dopants appreciably, the condition $C(x)=N_B$ must be applied to the new profile. The sign-change definition of a junction still holds, but equation~\eqref{eq:roots} has been derived only for a Gaussian. If the new profile is again a Gaussian, its own peak position, width and height must be used.

\section*{Computed results}
\begin{verbatim}
projected range Rp = 1000 angstrom
straggle s = 300 angstrom
background NB = 1.0e-08 1/angstrom^3
low dose: Q = 1.0e-03 1/angstrom^2
low dose: peak Np = 1.3298e-06 1/angstrom^3
low dose: Np/NB = 132.98 (no unit)
low dose: ln(Np/NB) = 4.8902 (no unit)
low dose: half-width h = 938.2 angstrom
low dose: shallower candidate = 61.8 angstrom = 116.8 bohr
low dose: deeper candidate = 1938.2 angstrom = 3662.7 bohr
low dose: surface C(0) = 5.1409e-09 1/angstrom^3
low dose: junctions found by scan = 2
low dose: scanned depths = 61.8, 1938.2 angstrom
low dose: implanted-type layer = 1876.4 angstrom
high dose: Q = 1.0e-02 1/angstrom^2
high dose: peak Np = 1.3298e-05 1/angstrom^3
high dose: Np/NB = 1329.81 (no unit)
high dose: ln(Np/NB) = 7.1928 (no unit)
high dose: half-width h = 1137.8 angstrom
high dose: shallower candidate = -137.8 angstrom = -260.5 bohr
high dose: deeper candidate = 2137.8 angstrom = 4040.0 bohr
high dose: surface C(0) = 5.1409e-08 1/angstrom^3
high dose: junctions found by scan = 1
high dose: scanned depths = 2137.8 angstrom
high dose: implanted-type layer = 2137.8 angstrom
Rp^2/(2 s^2) = 5.5556 (no unit)
dose for any junction Q_min = 7.5199e-06 1/angstrom^2
dose for surface crossing Q_surf = 1.9452e-03 1/angstrom^2
Q_min from scan = 7.5199e-06 1/angstrom^2
Q_surf from scan = 1.9452e-03 1/angstrom^2
random profiles with 0, 1, 2 junctions = [113, 242, 245] (counts)
fraction of Gaussian inside wafer = 0.999571 (no unit)
low dose: deep-junction shift, retained-dose convention = 0.041 angstrom
high dose: deep-junction shift, retained-dose convention = 0.034 angstrom
\end{verbatim}
